\section*{Etching and regrowing a square mesa: does the order matter?}

\section{Problem}

A silicon mesa stands on a wide silicon floor. Its walls are vertical, its height is $H$, and its plan is a square of side $L$. Two process steps are available, and both act equally in all directions on every exposed surface.

\begin{itemize}
\item Etching by $d$ removes every solid point that is closer than $d$ to the surroundings.
\item Growth by $d$ adds every point that lies within a distance $d$ of the solid.
\end{itemize}

The plan area is the area of a horizontal section through the mesa at a fixed height $z$ above the original floor. In parts (a) to (c) the section is taken far enough from the floor and the top for the problem to be treated in the plane.

\begin{enumerate}
\item[(a)] The mesa is etched by $d$ and then grown by $d$. Find the final plan area and the retreat of each corner along the diagonal. How large must $L$ be?
\item[(b)] The mesa is grown by $d$ and then etched by $d$. Find the final outline.
\item[(c)] Explain why the two results agree or differ.
\item[(d)] At which heights $z$ do these results hold? What happens at the foot of a wall?
\item[(e)] Evaluate the results for $L=2000$ nm, $H=500$ nm, $d=100$ nm and $z=250$ nm.
\item[(f)] Estimate how unequal depths, crystal facets and surface energy alter the answer to (a).
\end{enumerate}

\section{Solution}

\subsection*{(a) Etching first}

Let the square occupy $0\le x\le L$, $0\le y\le L$. The shortest way out from an interior point runs straight to the nearest wall, so its distance to the surroundings is the smallest of $x$, $L-x$, $y$ and $L-y$. The point survives if all four are at least $d$:
\begin{equation}
d\le x\le L-d,\qquad d\le y\le L-d .
\end{equation}
This is a square of side $L-2d$ with sharp corners. It exists if $L\ge 2d$, which is the required condition on the size.

Growth now adds all points within $d$ of this smaller square. Points opposite a side form a strip of length $L-2d$ and width $d$. Points beyond a corner have that corner as their nearest solid point, and they form a quarter disc of radius $d$. With four strips and four quarter discs, the final area is
\begin{align}
A_{\rm eg}&=(L-2d)^2+4(L-2d)d+4\,\frac{\pi d^2}{4}\\
&=L^2-4Ld+4d^2+4Ld-8d^2+\pi d^2\\
&=L^2-(4-\pi)d^2 .
\label{eq:loss}
\end{align}
The terms linear in $d$ cancel because the straight walls return to their original positions. The loss comes from the corners and does not depend on $L$. At each corner a $d\times d$ square has to be refilled, but growth supplies a quarter disc, so an area $(1-\pi/4)d^2$ stays empty.

The original corner is $\sqrt2\,d$ from the etched corner, and growth covers a distance $d$ along this diagonal. The corner therefore retreats by
\begin{equation}
\sqrt2\,d-d=(\sqrt2-1)d .
\end{equation}

At the limiting size $L=2d$, etching leaves a single point in the plan, which regrows as a disc. Equation (\ref{eq:loss}) gives $4d^2-(4-\pi)d^2=\pi d^2$, as it should. If $L<2d$, nothing is left of the section and there is nothing to regrow from, so the formula fails. In this model the final area jumps from $\pi d^2$ to zero as $L$ falls below $2d$.

\subsection*{(b) Growing first}

Growth adds four strips of length $L$ and width $d$, and four quarter discs. The intermediate area is
\begin{equation}
A_{\rm g}=L^2+4Ld+\pi d^2 .
\end{equation}
The outline now has rounded corners. To find what the etch leaves, consider the original points and the added points separately.

Every point of the surroundings is now farther than $d$ from the original square, since growth has filled everything nearer. Hence no original point is closer than $d$ to the surroundings, and none is removed.

An added point $p$ lies beyond at least one wall. Suppose this is the wall $x=L$, and write $p=(L+s,y)$ with $0<s\le d$. Take the point
\begin{equation}
q=(L+d+\varepsilon,\,y),\qquad 0<\varepsilon<s .
\end{equation}
It lies at least $d+\varepsilon$ from the original square, so growth did not reach it and it belongs to the surroundings. Its distance from $p$ is
\begin{equation}
|q-p|=(L+d+\varepsilon)-(L+s)=d+\varepsilon-s<d ,
\end{equation}
so the etch removes $p$. The value of $y$ was not restricted, so the argument includes the points added near the corners. The other three walls follow by symmetry.

All original points stay and all added points go. The final outline is exactly the original square, with its sharp corners:
\begin{equation}
A_{\rm ge}=L^2 .
\end{equation}
This order needs no condition $L\ge2d$, because the mesa is never made smaller than it was.

\subsection*{(c) Why the order matters}

A point survives the first etch in (a) if a disc of radius $d$ centred on it fits inside the square. Growth then fills that disc. The result of etching and regrowing is therefore the union of all discs of radius $d$ that fit inside the square. Such discs reach every point of the walls except near the ends, but they cannot reach into a corner.

In the reverse order the discs lie outside. The etch removes what can be reached by discs of radius $d$ centred in the surroundings, and these centres lie beyond the grown outline. A disc outside a square can touch every point of its boundary, including the corners, so nothing prevents the removal of all the added material.

The same contrast can be seen in the moving outline. At a convex corner of the solid, growth spreads from one point and produces an arc, whereas etching moves two straight walls inwards and their intersection stays sharp. In (a) the arc is made last and remains. In (b) it is made first, and it is an arc of radius $d$ centred on the original corner. Etching by $d$ shrinks this arc back to its centre.

\subsection*{(d) The third dimension}

The floor and the top are also etched and grown, and discs become balls. The plane results hold for
\begin{equation}
d\le z\le H-d .
\label{eq:height}
\end{equation}

Take etching first. The final solid is the union of all balls of radius $d$ that fit inside the original solid. A ball that reaches a height $z\ge d$ has its centre at or above the floor level. Its widest section, of radius $d$, then has to fit inside the square (for a centre at floor level, this follows from the sections just above it). Its centre therefore lies over the etched square found in (a), and the ball adds nothing outside the plane result. Conversely, a ball centred at height $z$ over the etched square extends from $z-d\ge0$ to $z+d\le H$. It fits inside the mesa, so the whole plane result is filled.

For growth first, the argument in (b) can be repeated with $q$ at the same height as $p$. The floor does not interfere, because $q$ is at least $d$ above it; at $z=d$, $q$ is raised by an arbitrarily small amount.

Closer to the floor the reverse order does leave a trace. Consider a vertical cut through a straight wall, with solid at $x\le0$ and at $z\le0$. After growth the surroundings are the region $x>d$, $z>d$, whose corner is at $(d,d)$. In the square $0<x<d$, $0<z<d$, the nearest part of the surroundings is this corner. The etch removes the points closer than $d$ to it, which form a quarter disc. What remains is a fillet of cross-section
\begin{equation}
d^2-\frac{\pi d^2}{4}=\left(1-\frac{\pi}{4}\right)d^2 .
\end{equation}
Etching first restores this foot, because every point of the wall and of the floor lies in a disc of radius $d$ that fits inside the solid. A concave corner thus behaves in the opposite way to a convex one. Growing first restores the plan section in the range (\ref{eq:height}), but it does not restore the whole solid.

\subsection*{(e) Numbers}

The chosen height satisfies $100\le250\le400$ nm, and $L=2000$ nm exceeds $2d=200$ nm. Etching first leaves a side of $1800$ nm, and regrowth gives
\begin{align}
A_{\rm eg}&=1800^2+4(1800)(100)+\pi(100)^2\\
&=3\,240\,000+720\,000+31\,416=3\,991\,416\ {\rm nm}^2 .
\end{align}
The original area is $4\,000\,000$ nm$^2$, so the loss is $8584$ nm$^2$, or $0.008584\ \mu{\rm m}^2$. This is $2146$ nm$^2$ per corner and $0.215\,\%$ of the plan area. Each corner retreats by $41.4$ nm along its diagonal. The change is small as a fraction of the total area, but the retreat is a sizeable part of $d$.

In the reverse order the area rises to $4\,831\,416$ nm$^2$ and returns to $4\,000\,000$ nm$^2$. The fillet at the foot of each wall has a cross-section of $2146$ nm$^2$, equal to the area missing at one corner in the other order.

\subsection*{(f) What the model leaves out}

\paragraph{Unequal depths.} If the etch depth is $d$ but the growth depth is $g$, the area in (a) becomes
\begin{equation}
A(g)=(L-2d)^2+4(L-2d)g+\pi g^2 .
\end{equation}
For $g=d-\delta$ the additional loss is
\begin{equation}
A(d)-A(d-\delta)=4(L-2d)\delta+\pi(2d\delta-\delta^2).
\end{equation}
With $\delta=1$ nm, which is $1\,\%$ of $d$, this is $7200+625=7825$ nm$^2$, nearly as much as the corner loss itself. An overgrowth of $1.10$ nm would make the total area equal to $L^2$ again, although the corners would still be round. A measurement of total area is therefore a poor test of (\ref{eq:loss}) for this mesa unless the depths match to much better than $1$ nm. The shape of the corner is a more direct test.

The reverse order also needs equal depths. If growth falls short by $\delta$, the first part of the etch restores the square and the rest shrinks it to a sharp square of side $L-2\delta$.

\paragraph{Growth facets.} Let the mesa stand on a (001) wafer with $\{100\}$ walls, so that its corners point along $\langle110\rangle$. Suppose that the etch is isotropic, but that during growth each corner develops a flat $\{110\}$ facet. The walls advance by $d$ and the facet by $\rho d$, measured from the etched corner. The advanced walls would meet at a distance $\sqrt2\,d$ from that corner, so the facet cuts off a right-angled triangle of height $(\sqrt2-\rho)d$. Its base is twice its height, so its area is the height squared. The four corners lose
\begin{equation}
\Delta A_{\rm facet}=4(\sqrt2-\rho)^2d^2,
\qquad \frac{1}{\sqrt2}\le\rho\le\sqrt2 .
\end{equation}
At the upper limit the facet disappears and the sharp corner returns. At the lower limit the ends of the facet are level with the etched corner.

For the illustrative ratios $\rho=0.8$, $1.0$ and $1.2$ the total loss is $15\,090$, $6863$ and $1835$ nm$^2$. Even $\rho=1$ differs from the isotropic $8584$ nm$^2$: the flat facet touches the arc at its midpoint and encloses extra material on either side.

Facets can also spoil the reverse order. If $\rho<1$, growth on the original square leaves surroundings at a distance $\rho d<d$ from each original corner, so an isotropic etch by $d$ removes that corner.

\paragraph{Etch facets.} Now let growth be isotropic, but let $\{110\}$ planes etch $q$ times as fast as the walls. A plane through the original corner moves inwards by $qd$, while the sharp etched corner lies at $\sqrt2\,d$. If $q>\sqrt2$, the corner is cut by a further
\begin{equation}
h=(q-\sqrt2)d .
\end{equation}
Each cut removes an area $h^2$. It also replaces two edges of length $\sqrt2\,h$ by one of length $2h$, which shortens the perimeter by $2(\sqrt2-1)h$. Isotropic growth on a convex polygon adds its perimeter times $d$, plus arcs that together make one full disc. Provided that neighbouring cuts do not meet, the total loss is
\begin{equation}
\Delta A_{\rm etch}=(4-\pi)d^2+4h^2+8(\sqrt2-1)hd .
\end{equation}
For an illustrative $q=1.5$, $h=8.58$ nm and the loss rises from $8584$ to $11\,721$ nm$^2$.

\paragraph{Surface energy.} A convex rounded edge is less favourable for growth than a flat wall. Model it as part of a cylinder of radius $r$, with isotropic surface energy $\gamma$ and atomic volume $\Omega$. Per unit height, increasing $r$ by $dr$ costs an energy $2\pi\gamma\,dr$ and adds $2\pi r\,dr/\Omega$ atoms. The chemical potential is therefore raised by
\begin{equation}
\Delta\mu=\frac{2\pi\gamma\,dr}{2\pi r\,dr/\Omega}=\frac{\gamma\Omega}{r}.
\end{equation}
With a rough $\gamma=1.3$ J/m$^2$ and $\Omega=0.020$ nm$^3$, the shift at $r=d$ is about $1.6$ meV. This is about $1.7\,\%$ of $kT=95$ meV at $1100$ K. In the isotropic model the corner radius equals the thickness grown so far, so the shift is larger at the start and, if the formula is still used at such a small radius, equals $kT$ at about $r=1.7$ nm. Its effect on the growth rate depends on the supersaturation, which is not specified here, so it cannot be turned into an area.

\paragraph{Comparison with a real process.} The dimensions and temperature are round values chosen for illustration. One possible realisation is a silicon mesa etched in HCl vapour and regrown by chemical vapour deposition. Isotropy is then doubtful, since silicon epitaxy can form facets. The growth ratios used above move the loss from $8584$ nm$^2$ to values between $1835$ and $15\,090$ nm$^2$; they are illustrations, not measured rates. Smoothing by surface diffusion and variations in gas supply are not estimated. If an oxide covers the floor, the result for the foot does not apply. Within the model, growing first preserves the square plan if both steps are isotropic and their depths match, at the price of a fillet at the foot. A real process can approach this result only if facets, surface smoothing and uneven gas supply have little effect. The values used here are collected in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
Mesa side L: 2000 nm
Mesa height H: 500 nm
Etch and growth depth d: 100 nm
Section height z: 250 nm
Original plan area: 4000000 nm^2
Side after etching first: 1800 nm
Area after etching first: 3240000 nm^2
Four regrown strips: 720000 nm^2
Four regrown quarter discs: 31416 nm^2
Final area, etch then grow: 3991416 nm^2
Coefficient 4 - pi: 0.8584
Area loss, etch then grow: 8584 nm^2
Area loss in square micrometres: 0.008584 um^2
Loss per corner: 2146 nm^2
Loss as fraction of plan area: 0.215 %
Corner retreat on diagonal: 41.4 nm
Area after growing first: 4831416 nm^2
Final area, grow then etch: 4000000 nm^2
Foot fillet cross-section, grow then etch: 2146 nm^2
Smallest side that survives etching: 200 nm
Growth shortfall considered: 1.0 nm
Extra area loss from shortfall: 7825 nm^2
Overgrowth that hides corner loss: 1.10 nm
Total loss, growth-rate ratio 0.8: 15090 nm^2
Total loss, growth-rate ratio 1.0: 6863 nm^2
Total loss, growth-rate ratio 1.2: 1835 nm^2
Etch-rate ratio considered: 1.5
Corner cut h by etch facet: 8.58 nm
Total loss with etch facets: 11721 nm^2
Temperature: 1100 K
Rough silicon surface energy: 1.3 J/m^2
Silicon atomic volume: 0.02002 nm^3
Potential shift at r = d: 1.62 meV
Thermal energy kT: 94.8 meV
Shift divided by kT: 1.71 %
Radius where shift equals kT: 1.71 nm
\end{verbatim}
